# Pseudohydrogen charges for the back surface of a GaAs contact slab

## Problem

A metal–GaAs contact is modelled by a periodic slab: metal in front, a few nanometres of GaAs, then vacuum. The vacuum side, or back face, has broken bonds that a real contact does not have. Each is closed by a pseudohydrogen, a fictitious one-orbital atom with nuclear charge $Ze$ and $Z$ electrons, where $Z$ may be fractional and $e>0$.

Assume fourfold-coordinated atoms, an unreconstructed back face, one pseudohydrogen per broken bond, and a gap between filled bonding and empty antibonding states. Gallium has $v=3$ valence electrons and arsenic $v=5$.

1. Find the $Z$ that fills a broken bond and leaves it neutral, for each kind of atom.
2. Confirm both values by counting all electrons in a (001) slab whose two faces are alike.
3. Arsenic attracts more of each bond's charge than gallium. Show that this does not alter the $Z$ that makes a (001) face neutral.
4. A slab 4.52 nm thick is closed by ordinary hydrogen instead. What does this do to the contact?

## Hints

1. Each atom divides its valence electrons equally among four bonds. A filled bond holds two electrons, one of each spin.
2. Count bond ends first. An internal bond uses two of them, a broken bond one.
3. Give As $1+p$ and Ga $1-p$ electrons of each bond. Add the layer charges from the back inwards, then average the running sum over one bulk period.
4. The metal can exchange electrons with the back face. Compare the voltage needed for complete exchange with the gap.

## Solution

### 1. One bond

An atom supplies $v/4$ electrons to each bond: $3/4$ from Ga and $5/4$ from As. The bulk bond is therefore filled,
$$\frac34+\frac54=2 .$$
When the partner is missing, the pseudohydrogen must supply the rest:
$$\frac v4+Z=2\quad\Rightarrow\quad Z=2-\frac v4 .$$
Hence
$$Z_{\rm Ga}=2-\frac34=1.25,\qquad Z_{\rm As}=2-\frac54=0.75 .$$
The pseudohydrogen on Ga brings what the missing As would have brought, and the one on As replaces the share of a missing Ga. Since its nuclear charge equals its electron number, no net charge is added.

### 2. The whole slab

Take $N+1$ Ga layers and $N$ As layers, with one atom per layer in the surface cell and Ga on both faces. The $2N+1$ atoms have $4(2N+1)=8N+4$ bond ends. Each (001) face has two broken bonds per cell, four in all, so the number of internal bonds is
$$\frac{(8N+4)-4}{2}=4N .$$
With the four pseudohydrogen bonds there are $4N+4$ bonds, which hold $8N+8$ electrons. The atoms supply $3(N+1)+5N=8N+3$, so
$$8N+3+4Z=8N+8\quad\Rightarrow\quad Z=\frac54 .$$
With As on both faces the atoms supply $5(N+1)+3N=8N+5$, and
$$8N+5+4Z=8N+8\quad\Rightarrow\quad Z=\frac34 .$$

This count assumes one filled state per bond. That was tested by diagonalizing a nearest-neighbour tight-binding Hamiltonian with one $s$ and three $p$ orbitals per atom. Its round parameters, in eV, are:

- Levels: $-2.7$ ($s$) and $3.7$ ($p$) for Ga; $-8.3$ and $1.0$ for As.
- Couplings along a bond with direction signs $d_i=\pm1$ from As to Ga: $-6.4/4$ for $s$–$s$, $4.5d_i/4$ for As $s$–Ga $p_i$, $-5.8d_i/4$ for As $p_i$–Ga $s$, $1.9/4$ for $p_i$–$p_i$, and $5.1d_id_j/4$ for $p_i$–$p_j$ with $i\ne j$.
- Pseudohydrogen level: $-1.3$ on Ga and $2.1$ on As, coupled by $-5.0$ to the broken $sp^3$ hybrid.

The bulk gap of this model is 1.47 eV. For 33 layers ($N=16$) there are 68 states below midgap. They hold 136 electrons, so
$$Z_{\rm Ga}=\frac{136-131}{4}=1.25,\qquad Z_{\rm As}=\frac{136-133}{4}=0.75 .$$
Without pseudohydrogens the slabs have on average two states per sampled wave vector inside the bulk gap. With them there are none, apart from margins of 0.05 eV at the band edges that were not examined.

### 3. Neutrality of one face

A slab with one Ga face and one As face needs more care. Its total count fixes only $2Z_{\rm Ga}+2Z_{\rm As}=4$, which ordinary hydrogen also satisfies. Each face must be examined separately.

Start at a Ga back face. In a pseudohydrogen–Ga bond let $1+q$ electrons sit on the pseudohydrogen and $1-q$ on Ga. In units of $e$, the charge of the two pseudohydrogens and the first Ga layer is
$$S_1=[2Z-2(1+q)]+[3-2(1-q)-2(1-p)]=2Z-3+2p .$$
The unknown $q$ cancels because both ends of that bond are included. The next As layer has charge $5-4(1+p)=1-4p$, which gives the running sum
$$S_2=S_1+1-4p=2Z-2-2p .$$
A further Ga layer adds $3-4(1-p)=-1+4p$ and restores $S_1$. The sum therefore alternates between $S_1$ and $S_2$.

By Gauss's law, with no field in the vacuum behind the slab, the running sum sets the field between successive layers. The (001) layers are equally spaced, so the mean field is set by
$$\frac{S_1+S_2}{2}=2Z-\frac52=2\left(Z-\frac54\right).$$
The ionicity $p$ has cancelled, and the mean field vanishes at $Z=1.25$.

For an As face the two sums are $2Z-1-2p$ and $2Z-2+2p$. Their mean is $2(Z-3/4)$, which vanishes at $Z=0.75$.

The same average was taken over the site charges of a 32-layer tight-binding slab with one face of each kind. It gave 1.2500 and 0.7500 without using the bond rule. Raising the pseudohydrogen levels by 1.0 eV and changing the coupling to $-4.5$ eV left both values unchanged to four decimals. In this model the charges follow from the count, so the pseudohydrogen level needs no fine tuning as long as each closed bond keeps one filled state below the gap and one empty state above it. A gap alone is not enough: with a level of $-4$ eV and a coupling of $-3$ eV on an As (001) face, a gap of about 0.9 eV opens at another filling, which corresponds to $Z=1.75$.

### 4. Ordinary hydrogen in a contact

With $Z=1$ a Ga bond holds $0.75+1=1.75$ electrons and lacks 0.25. An As bond would hold 2.25, so 0.25 electron must go into the lowest empty states. These are conduction-band states only if hydrogen leaves no states in the gap, which is assumed in what follows. In the model this depends on the hydrogen level: lowering it on As to $-4$ eV narrows the clean gap to about 1.1 eV. Gap states could pin the Fermi level at the back and reduce the bending found below. With two bonds per cell, the error is 0.50 electron per (001) cell: holes on a Ga back face, conduction electrons on an As back face.

Could the metal repair a Ga back face by sending it the missing electrons? Take a lattice constant $a=0.565$ nm, relative permittivity $\epsilon_r=12.9$, and no dopants. The cell area is $A=a^2/2=0.1596\ \mathrm{nm^2}$. Treating the transferred charge and its image in the metal as two sheets, complete repair needs the field
$$F=\frac{0.50\,e}{\epsilon_0\epsilon_rA}=43.9\ \mathrm{MV/cm}=4.39\ \mathrm{V/nm}.$$
Across $t=4.52$ nm the drop is $Ft=19.9$ V, more than ten times the gap expressed in volts. With the atoms held fixed only the electrons screen, $\epsilon_r\approx10.9$, and the values become 52 MV/cm and 23.5 V. Complete repair is impossible, and holes remain at the back.

This gives a lower limit on the false band bending. Because holes remain, and the face is assumed to have no gap states, the valence-band top at the back lies at or above the Fermi level. At the metal it lies below the Fermi level by the hole barrier. For an electron barrier of 0.80 eV and the model gap, the hole barrier is
$$1.466-0.80=0.666\ \mathrm{eV}.$$
The bands must therefore rise by at least 0.67 eV towards the back, with a mean field of at least 1.47 MV/cm. In the sheet picture the drop is proportional to the transferred charge, so this bending needs
$$0.50\times\frac{0.666}{19.9}=0.017$$
electron per cell. Real holes do not form a sheet. They spread into the GaAs, so the transferred charge must produce the bending over a shorter distance, which raises this number. Close to the back face the bands rise further, but mostly because of the negative charge left on the face and the holes in front of it, not because of electrons from the metal. Even if a further rise of 2 eV, taken for illustration, were blamed entirely on the transfer, the result would be $0.50\times2.67/19.9=0.067$, still a small part of the error.

For an As back face the signs reverse. Electrons flow to the metal, the conduction-band bottom at the back lies at or below the Fermi level, and the bands fall by at least 0.80 eV. The mean field is at least 1.77 MV/cm. In the sheet picture the transfer for the minimum bending is 0.020 electron per cell. This too is a lower limit: conduction electrons in GaAs are light and spread far into the slab, so the actual transfer is larger. A Thomas–Fermi estimate, which neglects quantum confinement, gives 0.04 to 0.05 electron per cell for the As face and about 0.03 for the Ga face.

In the 33-layer slabs with like faces and ordinary hydrogen, the Fermi level lay 0.42 eV below the valence-band top for Ga faces. For As faces it lay $2.77-1.47=1.30$ eV above the conduction-band bottom. These slabs have no metal and a fixed potential, and the coarse sampling omits the zone centre. Finer sampling moves the depths by about 0.03 eV for Ga and up to 0.1 eV for As, and the L and X conduction valleys of the model lie far higher than in real GaAs. The signs support the argument, but the depths should not be carried over to a contact.

**Comparison with real contacts.** The lattice constant, permittivity and barrier are rough typical values for GaAs contacts, and the model gap is close to the real one of about 1.4 eV. The lower limits on the false fields already exceed a rough breakdown field of 0.4 MV/cm by about a factor of four. The Thomas–Fermi estimate gives 2 to 4 MV/cm at the metal and a total bending of 2 to 3 eV. The comparison only measures the size of the fields: the slab is in equilibrium and carries no current, so no avalanche is implied. A real GaAs surface usually reconstructs, which breaks the assumption of one broken hybrid per missing bond; its electrons must then be counted afresh. Semilocal density functionals give too small a gap. The minimum bending must then be taken from the barriers of that same calculation, while $Z$ is unchanged as long as a gap remains with one filled state per bond.

Correct charges do not make a thin slab thick. At midgap and zero parallel wave vector, the density of metal-induced states decays over 0.50 nm in this model. Across the slab this gives a factor $e^{-4.52/0.50}\approx1\times10^{-4}$, apart from a prefactor of order one that depends on the contact and the back face. Towards a band edge the decay becomes slower, and a thicker slab is needed. The same holds for a lighter mass or a smaller gap. The model's electron mass is 0.11 against about 0.067 in GaAs, for which a two-band estimate gives 0.63 nm and a factor near $8\times10^{-4}$. With the model gap lowered to 0.5 eV, as a semilocal functional may give, the length is 1.5 nm and the factor about 0.05. Thermal excitation does not disturb the count: at 300 K the factor $e^{-E_g/2k_BT}$, with $E_g$ the gap, is about $5\times10^{-13}$.

In practice, the electron number of the calculation must equal the sum of all core charges, fractional ones included. A Ga back face contributes $2\times1.25=2.5$ pseudohydrogen electrons per (001) cell. Rounding this to an integer would charge the slab.

## Variation 1: a mixed (110) face

**Question.** The (110) face has one broken Ga bond and one broken As bond per cell. Are the fractional charges still required?

**Solution.** The two bonds hold four electrons, so
$$\frac34+Z_{\rm Ga}+\frac54+Z_{\rm As}=4\quad\Rightarrow\quad Z_{\rm Ga}+Z_{\rm As}=2 .$$
The tight-binding state count also gives 2.0000. Ordinary hydrogen satisfies this condition: 0.25 electron passes from the As bond to the Ga bond on the same face, both bonds are filled, and the face has no net charge. The values 1.25 and 0.75 are then the choice that makes each bond neutral by itself. They are required when the face has one kind of broken bond.

## Variation 2: a Ga-terminated (111) face

**Question.** Here each surface Ga has one broken bond, and the layer spacings alternate in the ratio 1:3. Does the ionicity still cancel?

**Solution.** The pseudohydrogen and first Ga layer have charge
$$S_1=Z-(1+q)+3-(1-q)-3(1-p)=Z-2+3p .$$
Adding the As layer gives $S_2=S_1+1-4p=Z-1-p$. The sum $S_1$ applies over the short spacing and $S_2$ over the long one, so the average is
$$\frac{S_1+3S_2}{4}=\frac{4Z-5+3p-3p}{4}=Z-\frac54 .$$
Again $Z=1.25$. With ordinary hydrogen and filled bonds the face charge is $-0.25e$ per cell, half the (001) value of $-0.50e$ because there is one broken bond instead of two. The (111) cell is smaller, so per unit area the ratio is 0.58. The tight-binding slabs give the same two charges, as the numerical output shows.

## Calculated quantities

```
Model bulk gap: 1.466 eV
Ga: electrons supplied per bond 0.75; bond-rule Z 1.25 e
As: electrons supplied per bond 1.25; bond-rule Z 0.75 e
Ga-Ga (001), 33 layers: valence electrons 131, filled states 68
  Z from state count: 1.2500 e
  gap states per k point, bare slab: 2.00; passivated: 0
  ordinary H: Fermi level minus valence top -0.422 eV
As-As (001), 33 layers: valence electrons 133, filled states 68
  Z from state count: 0.7500 e
  gap states per k point, bare slab: 2.00; passivated: 0
  ordinary H: Fermi level minus valence top 2.771 eV
Ga/As (001): Z from face charge, Ga 1.2500 e, As 0.7500 e
  Ga face with ordinary H and filled bonds: -0.5000 e per cell
Ga/As (111): Z from face charge, Ga 1.2500 e, As 0.7500 e
  Ga face with ordinary H and filled bonds: -0.2500 e per cell
Changed H level (+1.0 eV) and coupling (-4.5 eV): Z Ga 1.2500 e, As 0.7500 e
Mixed (110) face: required Z_Ga + Z_As = 2.0000 e
Inputs: a 0.565 nm, relative permittivity 12.9, electron barrier 0.80 eV
Slab thickness: 4.520 nm; surface cell area: 0.1596 nm2
Charge error with ordinary H: 0.500 e per (001) cell
Full compensation: field 43.94 MV/cm, drop 19.9 V
Rough breakdown field: 0.40 MV/cm
Ga back, ordinary H: minimum false bending 0.666 eV, field 1.47 MV/cm
  charge transfer for that bending: 0.0168 e per cell
As back, ordinary H: minimum false bending 0.800 eV, field 1.77 MV/cm
  charge transfer for that bending: 0.0201 e per cell
Midgap metal-induced density decay length: 0.500 nm
Relative metal-induced density at back face: 1.19e-04
Thermal factor exp(-gap/2kT) at 300 K: 4.81e-13
```
